# Where the Maxwell and Sharvin resistances of a circular orifice cross: test program

```python
# Result under test: for a circular hole of radius a joining two half-spaces,
#   Maxwell (diffusive)  R_M = rho/(2 a)
#   Sharvin (ballistic)  R_S = 4 rho l/(3 pi a^2)
# are equal at a = 8 l/(3 pi), about 0.849 l.
# rho: resistivity, l: transport mean free path, kF: Fermi wave number.
# The actual resistance between the limits is found from random flights.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ellipkm1, jn_zeros

pi = np.pi
crossover_ratio = 8 / (3 * pi)


def solve_disk(ring_count=80):
    """Unit-potential disk, a = rho = 1, on a conducting half-space."""
    edges = np.sin(np.linspace(0, pi / 2, ring_count + 1))
    centres = (edges[1:] + edges[:-1]) / 2
    nodes, weights = np.polynomial.legendre.leggauss(8)
    matrix = np.zeros((ring_count, ring_count))
    for ring in range(ring_count):
        for low, high in ((edges[ring], centres[ring]),
                          (centres[ring], edges[ring + 1])):
            source = (low + high) / 2 + (high - low) / 2 * nodes
            w = weights * (high - low) / 2
            total = centres[:, None] + source
            complement = ((centres[:, None] - source) / total) ** 2
            kernel = 4 * ellipkm1(complement) / total
            matrix[:, ring] += (kernel * source * w).sum(axis=1) / (2 * pi)
    density = np.linalg.solve(matrix, np.ones(ring_count))
    current = np.sum(density * pi * (edges[1:] ** 2 - edges[:-1] ** 2))
    return 1 / current, centres, density / current


half_space, radii, profile = solve_disk()
assert abs(half_space / 0.25 - 1) < 0.01  # discretization error
inner = radii < 0.9
expected_profile = 1 / (2 * pi * np.sqrt(1 - radii[inner] ** 2))
assert np.max(np.abs(profile[inner] / expected_profile - 1)) < 0.03

# Count hard-wall transverse modes; extrapolate away the perimeter term.
largest_ka = 150.0
mode_zeros = []
for order in range(int(largest_ka) + 1):
    zeros = jn_zeros(order, int(largest_ka / pi) + 2)
    zeros = zeros[zeros < largest_ka]
    mode_zeros.extend(np.repeat(zeros, 1 if order == 0 else 2))
mode_zeros = np.sort(np.array(mode_zeros))
ka_values = np.linspace(60, 149, 180)
mode_counts = np.searchsorted(mode_zeros, ka_values)
fit = np.polyfit(1 / ka_values, mode_counts / ka_values**2, 1)
mode_coefficient = fit[1]
assert abs(mode_coefficient / 0.25 - 1) < 0.015  # counting fluctuations

# Conductivity per mean free path, atomic units and kF = 1.
u, w = np.polynomial.legendre.leggauss(20)
sigma_per_l = np.sum(w * u**2) * 2 * pi / (4 * pi**3)
drude_sigma_per_l = 1 / (3 * pi**2)  # carrier density divided by kF
assert abs(sigma_per_l / drude_sigma_per_l - 1) < 1e-12
sharvin_coefficient = pi * sigma_per_l / mode_coefficient
assert abs(sharvin_coefficient / (4 / (3 * pi)) - 1) < 0.015
numerical_crossover = sharvin_coefficient / (2 * half_space)
assert abs(numerical_crossover / crossover_ratio - 1) < 0.02


def flight_resistance(a, particles, outer, rng):
    """R/R_S and its standard error; lengths in mean free paths."""
    x = a * np.sqrt(rng.random(particles))
    y = np.zeros(particles)
    z = np.zeros(particles)
    sign = np.ones(particles)
    cosine = np.sqrt(rng.random(particles))
    parity_sum = 0.0
    while len(x):
        step = rng.exponential(size=len(x))
        angle = 2 * pi * rng.random(len(x))
        lateral = step * np.sqrt(1 - cosine**2)
        xn = x + lateral * np.cos(angle)
        yn = y + lateral * np.sin(angle)
        zn = z + step * cosine
        hit = np.flatnonzero(z * zn < 0)
        part = z[hit] / (z[hit] - zn[hit])
        xc = x[hit] + part * (xn[hit] - x[hit])
        yc = y[hit] + part * (yn[hit] - y[hit])
        sign[hit[xc**2 + yc**2 < a**2]] *= -1
        keep = xn**2 + yn**2 + zn**2 < outer**2
        parity_sum += sign[~keep].sum()
        x, y, z, sign = xn[keep], yn[keep], zn[keep], sign[keep]
        cosine = 2 * rng.random(len(x)) - 1
    mean = parity_sum / particles
    error = np.sqrt((1 - mean**2) / particles) / mean**2
    # Add the diffusive resistance outside the absorbing sphere; 0.7104
    # is the extrapolation length of a vacuum boundary in units of l.
    outside = (3 * pi * a / 8) * 2 * a / (pi * (outer + 0.7104))
    return 1 / mean + outside, error


rng = np.random.default_rng(12345)
flight_cases = []
for ratio, particles, outer in ((0.2, 100000, 10.0),
                                (crossover_ratio, 100000, 10.0),
                                (4.0, 80000, 20.0)):
    value, error = flight_resistance(ratio, particles, outer, rng)
    maxwell_over_sharvin = 3 * pi * ratio / 8
    assert max(1, maxwell_over_sharvin) < value < 1 + maxwell_over_sharvin
    flight_cases.append((ratio, value, error, maxwell_over_sharvin))

# Rough typical parameters for heavily doped n-type InP.
density_cm3, mobility_cm2 = 1e19, 1000.0
temperature, mass_ratio, gap_ev = 300.0, 0.08, 1.34
permittivity, pinning_ev = 12.5, 0.3
density, mobility = density_cm3 * 1e6, mobility_cm2 * 1e-4
kf = (3 * pi**2 * density) ** (1 / 3)
rho = 1 / (density * const.e * mobility)
mean_free_path = const.hbar * kf * mobility / const.e


def maxwell(a):
    return rho / (2 * a)


def sharvin(a):
    return const.h / (2 * const.e**2) * 4 / (kf * a) ** 2


a_cross = brentq(lambda a: maxwell(a) - sharvin(a), 1e-9, 1e-6, xtol=1e-16)
assert abs(a_cross / mean_free_path / crossover_ratio - 1) < 1e-6
r_cross = maxwell(a_cross)
actual_factor, actual_error = flight_cases[1][1:3]

# Nonparabolic band E(1+E/Eg) and thermal smearing at fixed density.
kinetic_ev = const.hbar**2 * kf**2 / (2 * mass_ratio * const.m_e * const.e)
fermi_ev = gap_ev / 2 * (np.sqrt(1 + 4 * kinetic_ev / gap_ev) - 1)
kt_ev = const.k * temperature / const.e
energy = np.linspace(0, fermi_ev + 30 * kt_ev, 6001)
k_squared = energy * (1 + energy / gap_ev) / kinetic_ev  # units of kF^2


def thermal_average(values, level):
    window = 1 / (4 * kt_ev * np.cosh((energy - level) / (2 * kt_ev)) ** 2)
    product = values * window
    return np.sum((product[1:] + product[:-1]) / 2 * np.diff(energy))


level = brentq(lambda m: thermal_average(k_squared**1.5, m) - 1,
               0.0, fermi_ev + 5 * kt_ev)
thermal_factor = 1 / thermal_average(k_squared, level)

neck_modes = int(np.searchsorted(mode_zeros, kf * a_cross))
neck_resistance = const.h / (2 * const.e**2 * neck_modes)
bending_ev = pinning_ev + fermi_ev
depletion = np.sqrt(2 * permittivity * const.epsilon_0 * bending_ev
                    / (const.e * density))
open_radius = a_cross - depletion
assert open_radius > 0

print(f"Half-space disk coefficient R a/rho: {half_space:.4f}")
print(f"Mode-count coefficient N/(kF a)^2: {mode_coefficient:.4f}")
print(f"Crossover a/l, formula: {crossover_ratio:.4f}")
print(f"Crossover a/l, numerical road: {numerical_crossover:.4f}")
print(f"Crossover a/l, only one side scatters: {2*crossover_ratio:.4f}")
for ratio, value, error, q in flight_cases:
    print(f"Random flights, a/l = {ratio:.3f}: R/R_S = {value:.3f}"
          f" +/- {error:.3f}")
    print(f"  R_M/R_S = {q:.3f}, R/R_M = {value/q:.3f},"
          f" R/(R_M+R_S) = {value/(1+q):.3f}")
print(f"InP electron density (rough): {density_cm3:.1e} cm^-3")
print(f"InP mobility (rough): {mobility_cm2:.0f} cm2/Vs")
print(f"Temperature: {temperature:.0f} K")
print(f"Band-edge mass (rough): {mass_ratio:.2f} electron masses")
print(f"Band gap (rough): {gap_ev:.2f} eV")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Surface pinning below band edge (rough): {pinning_ev:.1f} eV")
print(f"Fermi wave number: {kf*1e-9:.4f} nm^-1")
print(f"Resistivity: {rho*100:.3e} ohm cm")
print(f"Mean free path: {mean_free_path*1e9:.2f} nm")
print(f"Crossover radius: {a_cross*1e9:.2f} nm"
      f" = {a_cross*1e10:.1f} angstrom")
print(f"R_M at crossover: {r_cross:.2f} ohm")
print(f"R_S at crossover: {sharvin(a_cross):.2f} ohm")
print(f"Random-flight resistance at crossover: {actual_factor*r_cross:.1f}"
      f" +/- {actual_error*r_cross:.1f} ohm")
print(f"Fermi energy above band edge: {fermi_ev:.3f} eV")
print(f"Thermal energy: {kt_ev:.4f} eV")
print(f"Thermal factor on R_S: {thermal_factor:.4f}")
print(f"kF a at crossover: {kf*a_cross:.2f}")
print(f"Semiclassical mode number: {(kf*a_cross)**2/4:.1f}")
print(f"Hard-wall neck mode number: {neck_modes}")
print(f"Hard-wall neck resistance: {neck_resistance:.2f} ohm")
print(f"Band bending at pinned surface: {bending_ev:.3f} eV")
print(f"Depletion width: {depletion*1e9:.2f} nm")
print(f"Open radius if drawn at crossover: {open_radius*1e9:.2f} nm")
print(f"Depletion factor on R_M: {a_cross/open_radius:.3f}")
print(f"Depletion factor on R_S: {(a_cross/open_radius)**2:.3f}")
print(f"Drawn radius for electrical crossover:"
      f" {(a_cross+depletion)*1e9:.2f} nm")
print("success")
```

It prints:

```
Half-space disk coefficient R a/rho: 0.2500
Mode-count coefficient N/(kF a)^2: 0.2500
Crossover a/l, formula: 0.8488
Crossover a/l, numerical road: 0.8490
Crossover a/l, only one side scatters: 1.6977
Random flights, a/l = 0.200: R/R_S = 1.179 +/- 0.002
  R_M/R_S = 0.236, R/R_M = 5.005, R/(R_M+R_S) = 0.954
Random flights, a/l = 0.849: R/R_S = 1.830 +/- 0.008
  R_M/R_S = 1.000, R/R_M = 1.830, R/(R_M+R_S) = 0.915
Random flights, a/l = 4.000: R/R_S = 5.441 +/- 0.082
  R_M/R_S = 4.712, R/R_M = 1.155, R/(R_M+R_S) = 0.953
InP electron density (rough): 1.0e+19 cm^-3
InP mobility (rough): 1000 cm2/Vs
Temperature: 300 K
Band-edge mass (rough): 0.08 electron masses
Band gap (rough): 1.34 eV
Relative permittivity (rough): 12.5
Surface pinning below band edge (rough): 0.3 eV
Fermi wave number: 0.6665 nm^-1
Resistivity: 6.242e-04 ohm cm
Mean free path: 43.87 nm
Crossover radius: 37.24 nm = 372.4 angstrom
R_M at crossover: 83.80 ohm
R_S at crossover: 83.80 ohm
Random-flight resistance at crossover: 153.3 +/- 0.7 ohm
Fermi energy above band edge: 0.186 eV
Thermal energy: 0.0259 eV
Thermal factor on R_S: 1.0207
kF a at crossover: 24.82
Semiclassical mode number: 154.0
Hard-wall neck mode number: 142
Hard-wall neck resistance: 90.89 ohm
Band bending at pinned surface: 0.486 eV
Depletion width: 8.19 nm
Open radius if drawn at crossover: 29.05 nm
Depletion factor on R_M: 1.282
Depletion factor on R_S: 1.644
Drawn radius for electrical crossover: 45.43 nm
success
```
